# The Szigeti relation between ionic charges in cubic diatomic crystals

When an electric field acts on an ionic insulator, the electron clouds deform and the ions move. The moving ions carry a charge, but its value depends on which field is held at zero while it is measured. This problem finds how two such charges are related, and what they are for magnesium oxide, a simple insulating oxide.

**The crystal.** One cation and one anion occupy each primitive cell of volume \(v\). Both sit on sites of cubic symmetry, at least tetrahedral, as in the rocksalt, zincblende and caesium chloride structures. The cation sublattice moves rigidly by \(u_+\) and the anion sublattice by \(u_-\), at fixed strain, and \(u=u_+-u_-\). All vectors lie along one cubic axis, so their components suffice. SI units are used, and the response is linear.

**The fields and charges.** \(E\) is the macroscopic field, averaged over many cells. \(E_{\rm loc}\) is the field at an ion due to everything except that ion. With \(P\) the polarization and \(p=vP\) the dipole per cell, define

\[
Z^*=\left.\frac{\partial p}{\partial u}\right|_{E=0},\qquad
e_s=\left.\frac{\partial p}{\partial u}\right|_{E_{\rm loc}=0}.
\]

\(Z^*\) is the Born charge and \(e_s\) the Szigeti charge. The first needs no model of the local field; the second does. Ions are treated as point charges with point dipoles wherever they act on each other at a distance.

## (a) The local field

*Find \(E_{\rm loc}\) in terms of \(E\) and \(P\), at both kinds of site.*

**Solution.** Draw a sphere around the chosen ion, large compared with a cell but small compared with the distance over which \(P\) varies. Matter outside it may be treated as continuous; matter inside must be summed ion by ion.

The macroscopic field \(E\) contains the field of a continuous polarized sphere, which has to be removed. Represent that sphere by two balls of charge density \(\pm\rho\), with centres at \(\pm\boldsymbol\delta/2\), so that \(\mathbf P=\rho\boldsymbol\delta\). By Gauss's law a uniform ball produces the field \(\rho\mathbf r/(3\varepsilon_0)\) inside itself, with \(\mathbf r\) measured from its centre. The sum is

\[
\frac{\rho}{3\varepsilon_0}\left[\left(\mathbf r-\frac{\boldsymbol\delta}{2}\right)-\left(\mathbf r+\frac{\boldsymbol\delta}{2}\right)\right]=-\frac{\mathbf P}{3\varepsilon_0}.
\]

Removing it leaves \(E+P/(3\varepsilon_0)\) from everything outside the sphere.

Now add the discrete dipoles inside. A dipole at separation \(\mathbf r\) acts through the tensor

\[
T_{ab}(\mathbf r)=\frac{3r_ar_b-r^2\delta_{ab}}{4\pi\varepsilon_0 r^5}.
\]

Sum it over one sublattice. Twofold rotations about the cubic axes reverse the sign of the off-diagonal sums, which therefore vanish. Threefold rotations about the body diagonals make the three diagonal sums equal. Their total is zero because \(\sum_aT_{aa}=0\), so each is zero. This holds for each sublattice separately.

The ionic dipoles come from displaced charges, and the ion at which the field is evaluated moves too. To first order, charges \(q_j\) displaced by \(\mathbf u_j\) change the field at ion \(i\) by

\[
\sum_jT(\mathbf r_{ij})\,q_j\mathbf u_j-\Big[\sum_jq_jT(\mathbf r_{ij})\Big]\mathbf u_i .
\]

The first sum is the field of point dipoles \(q_j\mathbf u_j\), already treated. The bracket is the field gradient of the undisplaced lattice. Its part inside the sphere vanishes by the same symmetry, and its part outside vanishes because the average charge density there is zero. Hence, at both sites,

\[
E_{\rm loc}=E+\frac{P}{3\varepsilon_0}.
\]

## (b) The dipole of one cell and the force on its ions

*The electron clouds feel the local field and are also pushed by overlap when the ions move. Find \(p\) and the force \(F\) on the relative coordinate in terms of \(u\) and \(E_{\rm loc}\).*

**Solution.** Let the ions carry charges \(\pm q\), electronic dipoles \(d_1,d_2\) and polarizabilities \(a_1,a_2\). A short-range spring \(k\) joins the sublattices, and coefficients \(g_i\) describe the push of overlap on the dipoles. At a given local field the energy per cell is

\[
W=\tfrac12ku^2+\sum_i\left(\frac{d_i^2}{2a_i}+g_iu\,d_i\right)-E_{\rm loc}\Big(qu+\sum_id_i\Big).
\]

Electrons follow the slow ions, so \(\partial W/\partial d_i=0\), which gives \(d_i=a_i(E_{\rm loc}-g_iu)\). The cell dipole is then

\[
p=qu+\sum_id_i=\Big(q-\sum_ia_ig_i\Big)u+\Big(\sum_ia_i\Big)E_{\rm loc}.
\]

By definition the first bracket is \(e_s\). With \(\alpha=a_1+a_2\),

\[
p=e_su+\alpha E_{\rm loc}.
\]

The Szigeti charge thus includes charge shifted by overlap and need not equal the ionic charge \(q\). Inserting \(d_i\) into \(W\) gives

\[
W=\tfrac12ku^2-quE_{\rm loc}-\tfrac12\sum_ia_i(E_{\rm loc}-g_iu)^2 .
\]

Expanding the square produces a term \(+\sum_ia_ig_i\,uE_{\rm loc}\), which turns \(q\) into \(e_s\), and a term \(-\tfrac12\sum_ia_ig_i^2u^2\), which softens the spring:

\[
W=\tfrac12Ku^2-e_suE_{\rm loc}-\tfrac12\alpha E_{\rm loc}^2,\qquad K=k-\sum_ia_ig_i^2 .
\]

The force at given local field is \(F=-\partial W/\partial u=-Ku+e_sE_{\rm loc}\). The cation feels \(F\) and the anion \(-F\), so \(\mu\ddot u=F\), with \(\mu=m_+m_-/(m_++m_-)\).

## (c) Permittivity with the ions clamped

*Hold \(u=0\). Relate \(\alpha\) to the optical permittivity \(\varepsilon_\infty\), measured at frequencies far above the lattice vibrations and far below electronic absorption.*

**Solution.** Put \(x=\alpha/(3\varepsilon_0v)\). With \(u=0\), parts (a) and (b) give

\[
P=\frac{\alpha}{v}\left(E+\frac{P}{3\varepsilon_0}\right)=3x\varepsilon_0E+xP
\quad\Rightarrow\quad P=\frac{3x}{1-x}\,\varepsilon_0E .
\]

Since \(P=\varepsilon_0(\varepsilon_\infty-1)E\),

\[
\varepsilon_\infty=1+\frac{3x}{1-x}=\frac{1+2x}{1-x},\qquad
\varepsilon_\infty+2=\frac{(1+2x)+(2-2x)}{1-x}=\frac{3}{1-x}.
\]

This is the Clausius–Mossotti relation. It requires \(x<1\); at \(x=1\) the dipoles would sustain each other without any field.

## (d) The Born charge

*Express \(Z^*\) through \(e_s\) and \(\varepsilon_\infty\). Interpret the factor and examine its limits.*

**Solution.** Set the macroscopic field to zero. The local field does not vanish: it is \(P/(3\varepsilon_0)\). Therefore

\[
vP=e_su+\frac{\alpha P}{3\varepsilon_0}=e_su+x\,vP
\quad\Rightarrow\quad vP=\frac{e_su}{1-x}.
\]

By part (c), \(1/(1-x)=(\varepsilon_\infty+2)/3\), so

\[
\boxed{Z^*=e_s\,\frac{\varepsilon_\infty+2}{3}}
\]

This is the Szigeti relation. The factor can be read as feedback. The ionic dipole \(e_su\) creates a local field, which induces an electronic dipole \(xe_su\). That dipole adds to the local field and induces \(x^2e_su\), and so on. The series \(1+x+x^2+\dots\) sums to \(1/(1-x)\).

For unpolarizable ions \(\varepsilon_\infty=1\) and the charges coincide. As \(x\to1\) both \(\varepsilon_\infty\) and \(Z^*/e_s\) diverge: the linear model then has no stable uniform state. Depending on the structure and the polarizabilities, the crystal can become unstable towards a pattern of alternating dipoles at a smaller \(x\).

The relation was tested on lattices of really displaced point charges \(\pm1\) with two unequal polarizabilities and an overlap dipole that lowers \(e_s\) to 0.8000. The clamped permittivity came out as 2.9829, so the formula predicts \(0.8000\times4.9829/3=1.3288\). The directly computed Born charge was 1.3288 in all three structures.

The derivation relies on cubic symmetry at every site; without it the relation can fail. When the caesium chloride lattice was stretched to \(c/a=1.2\), at the same ratios of polarizability to cell volume, the Born charge along \(c\) was 1.6129. The cubic formula gave 1.2609, so the true value of the model lies 28% above it. In the stretched lattice the dipole sums of part (a) no longer vanish, and the two sublattices act with different strengths.

## (e) Vibrations and the static permittivity

*Find the force in a macroscopic field, the transverse and longitudinal frequencies, and the static permittivity \(\varepsilon_s\). Which measured quantities determine \(Z^*\) and \(K\)?*

**Solution.** With both \(u\) and \(E\) present, linearity gives

\[
P=\frac{Z^*u}{v}+\varepsilon_0(\varepsilon_\infty-1)E .
\]

The local field becomes

\[
E_{\rm loc}=E+\frac{P}{3\varepsilon_0}=\frac{\varepsilon_\infty+2}{3}\,E+\frac{Z^*u}{3\varepsilon_0v}.
\]

Insert this into \(\mu\ddot u=-Ku+e_sE_{\rm loc}\):

\[
\mu\ddot u=-\left(K-\frac{e_sZ^*}{3\varepsilon_0v}\right)u+Z^*E .
\]

The charge that gives the force per macroscopic field is the same \(Z^*\) that gives the dipole per displacement. This must be so, because both are mixed second derivatives of one energy with respect to \(u\) and \(E\).

*Transverse mode.* In a long transverse wave, with retardation neglected, \(E=0\). The oscillator then has the stiffness

\[
\mu\omega_{TO}^2=K-\frac{e_sZ^*}{3\varepsilon_0v}=K-\frac{e_s^2(\varepsilon_\infty+2)}{9\varepsilon_0v}.
\]

The local field pulls the ions further in the direction in which they have moved, and so softens the mode.

*Static field.* Setting \(\ddot u=0\) gives \(u=Z^*E/(\mu\omega_{TO}^2)\). The ionic part of the polarization is \(Z^*u/v\), hence

\[
\varepsilon_s-\varepsilon_\infty=\frac{Z^{*2}}{\varepsilon_0v\,\mu\omega_{TO}^2}
=\frac{e_s^2(\varepsilon_\infty+2)^2}{9\,\varepsilon_0v\,\mu\omega_{TO}^2}.
\]

The first form contains no local-field assumption. It yields the magnitude of \(Z^*\) from two permittivities, one frequency, the cell volume and the masses.

*Bare spring.* From part (d), \(e_s=3Z^*/(\varepsilon_\infty+2)\). Therefore

\[
K=\mu\omega_{TO}^2+\frac{Z^{*2}}{\varepsilon_0v(\varepsilon_\infty+2)}
=\mu\omega_{TO}^2\left(1+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty+2}\right)
=\mu\omega_{TO}^2\,\frac{\varepsilon_s+2}{\varepsilon_\infty+2}.
\]

*Longitudinal mode.* Without free charge \(\nabla\cdot\mathbf D=0\), so a longitudinal wave has \(D=\varepsilon_0E+P=0\). This means \(\varepsilon_0\varepsilon_\infty E=-Z^*u/v\). The field now opposes the displacement and adds to the stiffness:

\[
\mu\omega_{LO}^2=\mu\omega_{TO}^2+\frac{Z^{*2}}{\varepsilon_0\varepsilon_\infty v}
\quad\Rightarrow\quad
\frac{\omega_{LO}^2}{\omega_{TO}^2}=1+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty}=\frac{\varepsilon_s}{\varepsilon_\infty}.
\]

A large ionic part \(\varepsilon_s-\varepsilon_\infty\) can thus come from a large Born charge or from a small transverse stiffness. If \(K\) falls towards \(e_s^2(\varepsilon_\infty+2)/(9\varepsilon_0v)\), then \(\omega_{TO}\to0\) and \(\varepsilon_s\) diverges while \(Z^*\) stays finite. Beyond that point the undisplaced lattice is unstable in this harmonic model.

## (f) If the ions are not point dipoles

*Replace the local field by \(E+\gamma P/\varepsilon_0\), with one factor \(\gamma\) for both ions. How does the relation change?*

**Solution.** Put \(y=\alpha/(\varepsilon_0v)\). Then

\[
vP=e_su+\alpha\left(E+\frac{\gamma P}{\varepsilon_0}\right)
\quad\Rightarrow\quad
P(1-\gamma y)=\frac{e_su}{v}+\varepsilon_0yE .
\]

At \(u=0\) this gives \(\varepsilon_\infty-1=y/(1-\gamma y)\), so \(1+\gamma(\varepsilon_\infty-1)=1/(1-\gamma y)\). At \(E=0\) it gives

\[
Z^*=\frac{e_s}{1-\gamma y}=e_s\,[1+\gamma(\varepsilon_\infty-1)].
\]

For \(\gamma=1/3\) the bracket is \((\varepsilon_\infty+2)/3\), as before. For \(\gamma=0\) the local and macroscopic fields agree, and so do the two charges. An electron cloud spread over the whole cell samples a field closer to the average. An intermediate \(\gamma\) is therefore a rough interpolation between the two limits; overlapping ions need not share one factor.

## (g) Numbers for an oxide insulator

*Take rough values typical of magnesium oxide, a rocksalt crystal: lattice constant 0.42 nm, \(\varepsilon_\infty=3.0\), \(\varepsilon_s=9.8\), transverse phonon energy 50 meV, masses 24.3 u and 16.0 u. Find both charges, and the response to 1 MV/cm.*

**Solution.** The conventional cube holds four ion pairs, so \(v=(0.42\ \text{nm})^3/4=0.01852\ \text{nm}^3\). The reduced mass is \(24.3\times16.0/40.3=9.648\) u, and \(\omega_{TO}=7.596\times10^{13}\) rad/s. The transverse stiffness is \(\mu\omega_{TO}^2=92.44\) N/m. Part (e) gives

\[
Z^*=\sqrt{6.8\times(8.854\times10^{-12})(1.852\times10^{-29})(92.44)}\ \text{C}=3.21\times10^{-19}\ \text{C}=2.00\,e .
\]

The amplification is \((3.0+2)/3=1.667\), so

\[
e_s=\frac{2.00\,e}{1.667}=1.20\,e=1.93\times10^{-19}\ \text{C}.
\]

The bare spring is \(K=92.44\times11.8/5.0=218\) N/m: the local field cancels more than half of it. The longitudinal phonon energy is \(50\sqrt{9.8/3.0}=90\) meV.

In a macroscopic field of 1 MV/cm (\(10^8\) V/m) the displacement is

\[
u=\frac{(3.21\times10^{-19})(10^8)}{92.44}\ \text{m}=0.347\ \text{pm}.
\]

Because \(P=\varepsilon_0(\varepsilon_s-1)E\), the local field is \((\varepsilon_s+2)E/3=3.93\) MV/cm. The polarization is 0.779 μC/cm². Of this, 0.177 μC/cm² would be present with clamped ions, and the remaining 0.602 μC/cm² equals \(Z^*u/v\). The latter includes the electronic dipoles that the displacement induces, so it is not the dipole of rigid ions alone.

## (h) How far the numbers can be trusted

*Which neglected effects matter most for these values, and what do they mean for a real gate insulator?*

**Solution.** For the Szigeti charge, the largest uncertainty considered here is the local field. With \(Z^*\) and \(\varepsilon_\infty\) held fixed, part (f) gives \(e_s=1.20\,e\) for \(\gamma=1/3\), \(1.50\,e\) for \(\gamma=1/6\) and \(2.00\,e\) for \(\gamma=0\). A Szigeti charge below the formal \(2e\) therefore does not by itself measure covalency or overlap: it also reflects the assumed local field. The Born charge is free of this ambiguity. It is proportional to \(\omega_{TO}\), so an error of 5% in the phonon energy changes it by 5%.

One way in which temperature enters is through the spring. At fixed volume and charges, \(\varepsilon_s-\varepsilon_\infty\) varies as \(1/(\mu\omega_{TO}^2)\), so a small change \(\delta K\) gives

\[
\frac{\delta(\varepsilon_s-\varepsilon_\infty)}{\varepsilon_s-\varepsilon_\infty}\approx-\frac{\delta K}{\mu\omega_{TO}^2}
=-\frac{K}{\mu\omega_{TO}^2}\frac{\delta K}{K}=-2.36\,\frac{\delta K}{K}.
\]

For an estimate, let six neighbours repel the ion through an exponential potential of rough range 0.03 nm. Treated as one oscillator, the relative coordinate has an rms spread per axis, zero-point motion included, of 7.6 pm at 300 K and 8.4 pm at 400 K. Averaging the repulsive stiffness over the larger spread lowers the ionic permittivity by 0.9%. Linear thermal expansion of roughly \(10^{-5}\) per kelvin over the same 100 K, taken alone, raises it by 0.8% to 0.9%. Here \(\varepsilon_\infty\) and both charges were held fixed, and cubic phonon coupling was left out. The two terms nearly cancel, but only for these choices. With the spread taken from the bare spring \(K\) instead of \(\mu\omega_{TO}^2\), the first term shrinks to 0.3%; with \(\alpha\) and \(e_s\) held fixed instead of \(\varepsilon_\infty\), the second shrinks to 0.2%. The estimate therefore gives only the scale, of order 1% per 100 K, and not the sign. The measured static permittivity of magnesium oxide rises with temperature.

The same repulsion, without thermal motion, lowers the differential ionic permittivity by 0.03% at 1 MV/cm. At 10 MV/cm, the rough scale of breakdown, the reduction is about 2.5% if the displacement is still taken from the linear response. These figures are for the repulsion alone and a field along a cube axis. The Coulomb forces between the displaced charges and dipoles are nonlinear at the same order and, along a cube axis, act in the opposite sense: with all the polarizability placed on the anion they cancel almost all of the 2.5%. Along a body diagonal the repulsion alone raises the permittivity by about 0.7%, and the net change is a reduction of about 1%. The figures thus indicate the size of the separate terms, not the nonlinearity of the real crystal. If the electrons are treated as a single resonance at a rough gap energy \(E_g=7.5\) eV, their response at the phonon frequency differs from the static one by a fraction of about \((\hbar\omega_{TO}/E_g)^2=4\times10^{-5}\), which is negligible here.

The inputs are ordinary for crystalline magnesium oxide. The hafnium oxide of common gate stacks breaks a more basic assumption: it is not diatomic, and its monoclinic phase has no cubic sites. Born charges are then tensors, one for each inequivalent ion, and the factor \((\varepsilon_\infty+2)/3\) has no general justification. The 28% discrepancy in part (d) shows what a lower symmetry can do in a simple model; it is not an estimate for hafnium oxide. In a thin film, leakage and interface layers also alter the measured capacitance, and must be separated from it before a bulk \(\varepsilon_s\) is used to extract \(Z^*\). The numerical output below lists the inputs and the main values used here.

## Values computed for the example and the checks

```
MICROSCOPIC TEST (model units, ion charge 1)
rocksalt: field factors own 0.333333, other 0.333333
  e_s 0.8000, eps_inf 2.9829, eps_s 8.4651
  Born charge: direct 1.3288, formula 1.3288
zincblende: field factors own 0.333333, other 0.333333
  e_s 0.8000, eps_inf 2.9829, eps_s 8.4647
  Born charge: direct 1.3288, formula 1.3288
CsCl type: field factors own 0.333333, other 0.333333
  e_s 0.8000, eps_inf 2.9829, eps_s 8.4647
  Born charge: direct 1.3288, formula 1.3288
Tetragonal CsCl type, c/a = 1.2, along c:
  Born charge: direct 1.6129, cubic formula 1.2609
EXAMPLE (rough inputs typical of MgO)
lattice constant 0.42 nm, cell volume 0.01852 nm^3
eps_inf 3.0, eps_s 9.8, TO energy 50.0 meV
masses 24.3 and 16.0 u, reduced 9.648 u
TO angular frequency 7.5963e+13 rad/s
TO stiffness 92.44 N/m, bare spring K 218.17 N/m
Born charge 2.004 e = 3.211e-19 C
amplification (eps_inf+2)/3 = 1.6667
Szigeti charge 1.202 e = 1.926e-19 C
polarizability volume 0.00177 nm^3
LO energy 90.4 meV
At a macroscopic field of 1 MV/cm:
  local field 3.933 MV/cm
  relative ion displacement 0.347 pm
  polarization 0.7792 uC/cm2
  clamped-ion part 0.1771 uC/cm2
  part due to displacement 0.6021 uC/cm2
NEGLECTED EFFECTS
  e_s for local-field factor 0: 2.004 e
  e_s for local-field factor 1/6: 1.503 e
  e_s for local-field factor 1/3: 1.202 e
  repulsion range 0.03 nm, expansion 1e-05 /K
  rms displacement per axis: 300 K 7.61 pm, 400 K 8.36 pm
  change of eps_s - eps_inf from 300 K to 400 K:
    even-order stiffening -0.92 %
    thermal expansion +0.85 %
  change of eps_s - eps_inf at 1 MV/cm: -0.0252 %
  change of eps_s - eps_inf at 10 MV/cm: -2.4641 %
  electronic lag (TO energy/gap)^2, gap 7.5 eV: 4.4e-05
```
